# Numerov Rounding Error, the Optimal Step, and the Summed Form: a numerical check

```python
"""Rounding error of the Numerov method for u'' = f(r) u, and its cure.

Result under test, for integration from A to R with step h:
  truncation error             C h^4
  ordinary form, rounding      rms rho h^(-3/2), bound B h^(-2);
                               biased rounding (chopping) does grow as h^(-2)
  summed form, rounding        rms sigma h^(-1/2), bound B_s h^(-1)
The best steps follow by balancing truncation against rounding.

Symbols: w = (1 - h^2 f/12) u;  D = (w_next - w)/h;
g(R,s) = solution that vanishes at s with unit slope there;
c(R,s) = -dg/ds = solution with unit value and zero slope at s;
ulp(x) = spacing of floating-point numbers at x.
Test case: hydrogen 3p orbital, Hartree atomic units.
"""
from fractions import Fraction
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

mp.mp.dps = 40
A, R = 1.0, 17.0
LENGTH = R - A

# ---- exact orbital and its derivatives
x = sp.symbols("r", positive=True)
u_sym = 4 * x**2 * (6 - x) * sp.exp(-x / 3) / (81 * sp.sqrt(6))
f_sym = 2 / x**2 - 2 / x + sp.Rational(1, 9)
assert sp.simplify(sp.diff(u_sym, x, 2) - f_sym * u_sym) == 0
u = sp.lambdify(x, u_sym, "numpy")
du = sp.lambdify(x, sp.diff(u_sym, x), "numpy")
d6u = sp.lambdify(x, sp.diff(u_sym, x, 6), "numpy")
u_mp = sp.lambdify(x, u_sym, "mpmath")
f_mp = sp.lambdify(x, f_sym, "mpmath")
assert abs(quad(lambda t: u(t)**2, 0, 100, limit=200)[0] - 1) < 1e-8
u_end = float(u_mp(mp.mpf(R)))


def f(r):
    return 2 / r**2 - 2 / r + 1 / 9


def ulp(values, bits=53):
    exponent = np.frexp(values)[1]
    return np.ldexp(1.0, exponent - bits)


def start_values(h):
    """w at A and A+h, and their difference over h, from 40-digit arithmetic."""
    hm = mp.mpf(h)
    w = [(1 - hm**2 * f_mp(p) / 12) * u_mp(p) for p in (mp.mpf(A), A + hm)]
    return float(w[0]), float(w[1]), float((w[1] - w[0]) / hm)


def coefficients(h, first=A):
    n = round((R - first) / h)
    r = first + h * np.arange(n + 1)
    q = h * h * f(r) / 12
    return n, 12 * q / (1 - q), 1 - q[n]


rng = np.random.default_rng(7)
amp = rng.uniform(1.0, 2.0, 200)


def ordinary(h, store=lambda y: y):
    """Errors of u(R), one for each starting amplitude, rescaled to amplitude 1."""
    n, k, last = coefficients(h)
    w0, w1, _ = start_values(h)
    old, now = store(w0 * amp), store(w1 * amp)
    for kn in k[1:n].tolist():
        old, now = now, store((2 * now - old) + kn * now)
    return now / last / amp - u_end


def summed(h, careless_start=False):
    n, k, last = coefficients(h)
    w0, w1, d0 = start_values(h)
    now = w1 * amp
    d = (w1 * amp - w0 * amp) / h if careless_start else d0 * amp
    for kn in (k / h)[1:n].tolist():
        d = d + kn * now
        now = now + h * d
    return now / last / amp - u_end


def rms(e):
    return float(np.sqrt(np.mean(e**2)))


# ---- propagation kernels, from an adaptive integrator running inward from R
kernel = solve_ivp(lambda s, y: [y[1], f(s) * y[0]], (R, A), [0.0, -1.0],
                   method="DOP853", rtol=1e-11, atol=1e-12,
                   dense_output=True).sol

# A single injected error must arrive at R as the kernels say.
h_test, s_test = 2.0**-8, 3.0
n, k, last = coefficients(h_test, s_test)
old, now = 0.0, 1.0
for kn in k[1:n].tolist():
    old, now = now, 2 * now - old + kn * now
kick = now * h_test
now, d = 1.0, 0.0
for kn in (k / h_test)[:n].tolist():
    d += kn * now
    now += h_test * d
shift = now
g_test, c_test = kernel(s_test)[0], -kernel(s_test)[1]
assert abs(kick / g_test - 1) < 0.01
assert abs(shift / c_test - 1) < 0.02

# In rational arithmetic the two forms give identical numbers.
hq = Fraction(1, 8)
kq = [Fraction(float(v)) for v in coefficients(0.125)[1][1:13]]
old, now = Fraction(1, 3), Fraction(2, 5)
w_s, d_s = now, (now - old) / hq
for kn in kq:
    old, now = now, 2 * now - old + kn * now
    d_s += kn * w_s / hq
    w_s += hq * d_s
    assert w_s == now

# ---- error constants from integrals over the kernels (midpoint rule)
cells = 4000
ds = LENGTH / cells
s = A + ds * (np.arange(cells) + 0.5)
g, dg = kernel(s)
c = -dg
scaled_w = amp[:, None] * u(s)
ulp_w = ulp(scaled_w) / amp[:, None]
ulp_d = ulp(amp[:, None] * du(s)) / amp[:, None]
C = float(np.sum(g * d6u(s)) * ds / 240)
rho = float(np.sqrt(np.sum(g**2 * np.mean(ulp_w**2, axis=0)) * ds / 12))
sigma = float(np.sqrt(np.sum(c**2 * np.mean(ulp_w**2, axis=0)
                             + g**2 * np.mean(ulp_d**2, axis=0)) * ds / 12))
B = float(np.max(np.sum(np.abs(g) * ulp_w, axis=1)) * ds / 2)
B_s = float(np.max(np.sum(np.abs(c) * ulp_w + np.abs(g) * ulp_d, axis=1))
            * ds / 2)

# ---- best steps: closed forms against numerical minimisation
h_worst = (B / (2 * abs(C)))**(1 / 6)
h_ord = (3 * rho**2 / (8 * C**2))**(1 / 11)
h_sum = (sigma**2 / (8 * C**2))**(1 / 9)
e_worst = 3 * abs(C) * h_worst**4
e_ord = np.sqrt(11 / 3) * abs(C) * h_ord**4
e_sum = 3 * abs(C) * h_sum**4


def model_ord(h):
    return np.sqrt((C * h**4)**2 + rho**2 / h**3)


def model_sum(h):
    return np.sqrt((C * h**4)**2 + sigma**2 / h)


for model, h_best, e_best in (
        (lambda h: abs(C) * h**4 + B / h**2, h_worst, e_worst),
        (model_ord, h_ord, e_ord), (model_sum, h_sum, e_sum)):
    found = minimize_scalar(lambda t: np.log(model(np.exp(t))),
                            bounds=(np.log(1e-5), np.log(0.5)),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(np.exp(found.x) / h_best - 1) < 1e-4
    assert abs(np.exp(found.fun) / e_best - 1) < 1e-6

print("Hydrogen 3p, outward; errors of u(R) in bohr^(-1/2)")
print(f"start A = {A:.1f} bohr, end R = {R:.1f} bohr")
print(f"exact u(R) = {u_end:.6f} bohr^(-1/2)")
print(f"double-precision epsilon = {np.finfo(float).eps:.3e}")
print(f"number of starting amplitudes = {len(amp)}")
print(f"injected error at s = {s_test:.1f} bohr, h = {h_test:.6f} bohr:")
print(f"  h * response = {kick:.4f}, g(R,s) = {g_test:.4f} bohr")
print(f"  value shift  = {shift:.4f}, c(R,s) = {c_test:.4f}")
print("Constants (atomic units):")
print(f"  C = {C:.4e}, rho = {rho:.3e}, sigma = {sigma:.3e}")
print(f"  B = {B:.3e}, B_s = {B_s:.3e}")

# ---- double-precision scan
steps = 2.0**-np.arange(5, 13)
tot_o, tot_s, rnd_o, rnd_s = [], [], [], []
print("rms total error: h/bohr, ordinary, model, summed, model")
for h in steps:
    eo, es = ordinary(h), summed(h)
    tot_o.append(rms(eo))
    tot_s.append(rms(es))
    rnd_o.append(float(np.std(eo)))
    rnd_s.append(float(np.std(es)))
    print(f"  {h:.6f} {tot_o[-1]:.2e} {model_ord(h):.2e}"
          f" {tot_s[-1]:.2e} {model_sum(h):.2e}")
    assert np.max(np.abs(eo - eo.mean())) < B / h**2
    assert np.max(np.abs(es - es.mean())) < B_s / h
tot_o, tot_s, rnd_o, rnd_s = map(np.array, (tot_o, tot_s, rnd_o, rnd_s))
print("rounding part alone (spread): h/bohr, ordinary, summed")
for h, a_o, a_s in zip(steps, rnd_o, rnd_s):
    print(f"  {h:.6f} {a_o:.2e} {a_s:.2e}")


def slope(h, e):
    return float(np.polyfit(np.log(h), np.log(e), 1)[0])


p_o, p_s = slope(steps, rnd_o), slope(steps, rnd_s)
print(f"fitted power of h: ordinary {p_o:.3f}, summed {p_s:.3f}")

# ---- same recurrence with 36-bit storage: only the rounding mode differs
BITS = 36


def storage(rounder):
    def store(y):
        m, e = np.frexp(y)
        return np.ldexp(rounder(np.ldexp(m, BITS)), e - BITS)
    return store


ulp_short = ulp(scaled_w, BITS) / amp[:, None]
bias = -float(np.mean(np.sum(g * np.sign(u(s)) * ulp_short, axis=1)) * ds / 2)
h_short = 2.0**-np.arange(6, 10)
near, chop = [], []
print("36-bit storage: h/bohr, nearest rms, chopped mean, predicted mean")
for h in h_short:
    near.append(float(np.std(ordinary(h, storage(np.rint)))))
    chop.append(float(np.mean(ordinary(h, storage(np.trunc)))))
    print(f"  {h:.6f} {near[-1]:.2e} {chop[-1]:.3e} {bias / h**2:.3e}")
near, chop = np.array(near), np.array(chop)
p_near, p_chop = slope(h_short, near), slope(h_short, np.abs(chop))
print(f"fitted power of h: nearest {p_near:.3f}, chopped {p_chop:.3f}")

# ---- optimum and digits recovered
i_o, i_s = int(np.argmin(tot_o)), int(np.argmin(tot_s))
gain = float(np.log10(tot_o[i_o] / tot_s[i_s]))
print("Best step (bohr) and error there, from the formulas:")
print(f"  ordinary, worst case: {h_worst:.5f}, {e_worst:.2e}")
print(f"  ordinary, typical:    {h_ord:.5f}, {e_ord:.2e}")
print(f"  summed, typical:      {h_sum:.5f}, {e_sum:.2e}")
print("Best in the scan:")
print(f"  ordinary: h = {steps[i_o]:.6f} bohr, error {tot_o[i_o]:.2e}")
print(f"  summed:   h = {steps[i_s]:.6f} bohr, error {tot_s[i_s]:.2e}")
print(f"decimal digits gained, best against best = {gain:.2f}")

# ---- careless start of the summed form
h_start = 2.0**-10
e_bad, e_good = summed(h_start, careless_start=True), summed(h_start)
ulp_start = ulp(amp * u(A)) / amp
extra = abs(kernel(A)[0]) * np.sqrt(2 * np.mean(ulp_start**2) / 12) / h_start
spread_model = float(np.hypot(np.std(e_good), extra))
print(f"summed form at h = {h_start:.6f} bohr, rms error:")
print(f"  accurate first D {rms(e_good):.2e}, subtracted {rms(e_bad):.2e}")
print(f"  spread if subtracted {np.std(e_bad):.2e},"
      f" predicted {spread_model:.2e}")

# ---- tests; 200 samples fix an rms to about 5 percent (one sigma)
assert np.all(np.abs(tot_o / model_ord(steps) - 1) < 0.25)
assert np.all(np.abs(tot_s / model_sum(steps) - 1) < 0.25)
assert np.all(np.abs(rnd_o * steps**1.5 / rho - 1) < 0.25)
assert np.all(np.abs(rnd_s * steps**0.5 / sigma - 1) < 0.25)
assert abs(p_o + 1.5) < 0.1 and abs(p_s + 0.5) < 0.1
assert abs(p_near + 1.5) < 0.15 and abs(p_chop + 2.0) < 0.05
assert np.all(np.abs(chop * h_short**2 / bias - 1) < 0.1)
assert 0.5 <= steps[i_o] / h_ord <= 2 and 0.5 <= steps[i_s] / h_sum <= 2
assert gain > 1.5
assert rms(e_bad) > 2 * rms(e_good)
assert abs(np.std(e_bad) / spread_model - 1) < 0.25
print("ALL CHECKS PASSED")
```

It prints:

```
Hydrogen 3p, outward; errors of u(R) in bohr^(-1/2)
start A = 1.0 bohr, end R = 17.0 bohr
exact u(R) = -0.221711 bohr^(-1/2)
double-precision epsilon = 2.220e-16
number of starting amplitudes = 200
injected error at s = 3.0 bohr, h = 0.003906 bohr:
  h * response = -3.1895, g(R,s) = -3.1895 bohr
  value shift  = -1.1051, c(R,s) = -1.1072
Constants (atomic units):
  C = -1.4994e-03, rho = 1.743e-16, sigma = 5.156e-17
  B = 1.056e-15, B_s = 4.220e-16
rms total error: h/bohr, ordinary, model, summed, model
  0.031250 1.42e-09 1.43e-09 1.42e-09 1.43e-09
  0.015625 8.89e-11 8.94e-11 8.89e-11 8.94e-11
  0.007812 5.56e-12 5.59e-12 5.57e-12 5.59e-12
  0.003906 7.36e-13 7.95e-13 3.49e-13 3.49e-13
  0.001953 1.94e-12 2.02e-12 2.18e-14 2.18e-14
  0.000977 5.40e-12 5.71e-12 2.02e-15 2.14e-15
  0.000488 1.49e-11 1.62e-11 2.21e-15 2.33e-15
  0.000244 4.47e-11 4.57e-11 3.33e-15 3.30e-15
rounding part alone (spread): h/bohr, ordinary, summed
  0.031250 3.34e-14 2.78e-16
  0.015625 9.37e-14 4.48e-16
  0.007812 2.76e-13 5.76e-16
  0.003906 6.59e-13 7.68e-16
  0.001953 1.93e-12 1.20e-15
  0.000977 5.40e-12 1.56e-15
  0.000488 1.49e-11 2.19e-15
  0.000244 4.45e-11 3.27e-15
fitted power of h: ordinary -1.472, summed -0.491
36-bit storage: h/bohr, nearest rms, chopped mean, predicted mean
  0.015625 1.26e-08 5.106e-07 5.094e-07
  0.007812 3.42e-08 2.039e-06 2.038e-06
  0.003906 9.43e-08 8.149e-06 8.151e-06
  0.001953 2.55e-07 3.259e-05 3.260e-05
fitted power of h: nearest -1.448, chopped -1.999
Best step (bohr) and error there, from the formulas:
  ordinary, worst case: 0.00840, 2.24e-11
  ordinary, typical:    0.00407, 7.87e-13
  summed, typical:      0.00081, 1.92e-15
Best in the scan:
  ordinary: h = 0.003906 bohr, error 7.36e-13
  summed:   h = 0.000977 bohr, error 2.02e-15
decimal digits gained, best against best = 2.56
summed form at h = 0.000977 bohr, rms error:
  accurate first D 2.02e-15, subtracted 3.64e-14
  spread if subtracted 1.50e-14, predicted 1.44e-14
ALL CHECKS PASSED
```
